**Intrinsic carrier density of hafnia, tested by state sums and numerical neutrality**

The program evaluates \(n_i=\sqrt{N_cN_v}\,e^{-E_g/2kT}\), where \(E_g\) is the gap, \(T\) the temperature, and \(N_c\), \(N_v\) are the effective densities of states of the conduction and valence bands. For 5.8 eV, 300 K and free-electron masses, the output gives \(4.8\times10^{-30}\) cm⁻³, or \(4.8\times10^{-15}\) electrons per cubic kilometre. Explicit sums over box states are asserted to agree with the density of states, the effective density for isotropic and anisotropic masses, and the thin-film correction. Fermi-Dirac integration with a numerically solved neutrality condition is asserted to reproduce \(n_i\), the Fermi level, the threshold gap and temperature, and the deep-donor formula. Enumeration of electron and hole occupations tests the mean pair number of an isolated crystal, and quadrature tests the tunnelling exponent for a uniform field and a parabolic band with the free-electron mass. The material parameters are rough typical values or round choices. With them, the output shows that donors in a neutral bulk, and an electrode at its contact, give thermal densities of conduction-band electrons many powers of ten above the intrinsic one. The donor value doesn't describe a thin film between electrodes, which can empty the donors.

## Numerical verification

```python
"""
Result under test: a perfect crystal with gap Eg and parabolic bands has
    n_i = sqrt(Nc*Nv) * exp(-Eg/(2 k T)),  N = 2 (m k T/(2 pi hbar^2))^(3/2),
which for Eg = 5.8 eV, free-electron masses and T = 300 K lies far below
one electron per cubic kilometre.
Symbols: Nc, Nv effective densities of states of the conduction and valence
bands; mu Fermi level measured from the valence edge; masses in units of the
free-electron mass. Energies in eV, lengths in cm, densities in cm^-3,
unless a name says otherwise.
Material parameters are rough typical values or round model choices.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ive

K_B = const.k / const.e                                   # eV/K
H = const.hbar**2 / (2 * const.m_e) / const.e * 1e4       # hbar^2/2m, eV cm^2
KM3 = 1e15                                                # cm^3 in one km^3

gap, temp = 5.8, 300.0
hot_temp, gap_slope = 398.0, 0.5e-3                       # K, eV/K
film_nm, area_um2 = 10.0, 1.0
barrier, field_MV_cm = 2.0, 3.0                           # eV, MV/cm
donor_density, donor_depth = 1e19, 1.5                    # cm^-3, eV
kT = K_B * temp


def effective_density(mass, T, valleys=1):
    return 2 * valleys * (mass * K_B * T / (4 * np.pi * H))**1.5


def intrinsic_formula(Eg, T, me=1.0, mh=1.0, valleys=1):
    N = np.sqrt(effective_density(me, T, valleys)
                * effective_density(mh, T, valleys))
    return N * np.exp(-Eg / (2 * K_B * T))


def band_density(mass, depth, T):
    """Fermi-Dirac quadrature; depth = distance of Fermi level from the edge.
    The variable u is the square root of (kinetic energy / kT)."""
    step = 0.005
    u = np.arange(0, 12, step)
    occupation = 1 / (np.exp(u**2 + depth / (K_B * T)) + 1)
    integral = step * np.sum(2 * u**2 * occupation)
    return (mass * K_B * T / H)**1.5 / (2 * np.pi**2) * integral


def intrinsic_numeric(Eg, T, me=1.0, mh=1.0):
    """Find the Fermi level from n = p, without the Boltzmann formula."""
    def imbalance(mu):
        return (np.log(band_density(me, Eg - mu, T))
                - np.log(band_density(mh, mu, T)))
    mu = brentq(imbalance, 0.3 * Eg, 0.7 * Eg, xtol=1e-13)
    return band_density(me, Eg - mu, T), mu


# --- explicit plane waves in a periodic box: state count and N -------------
box = 20e-7
index = np.arange(-25, 26)
nx, ny, nz = np.meshgrid(index, index, index, indexing="ij")
unit_energy = H * (2 * np.pi / box)**2
cut = 24.5
counted = 2 * np.sum(nx**2 + ny**2 + nz**2 <= cut**2) / box**3
edge_cut = unit_energy * cut**2
integrated_dos = quad(lambda E: np.sqrt(E) / (2 * np.pi**2 * H**1.5),
                      0, edge_cut)[0]
assert abs(counted / integrated_dos - 1) < 5e-3  # lattice-point noise

for mx, my, mz in [(1, 1, 1), (0.5, 1.0, 2.5)]:
    energies = unit_energy * (nx**2 / mx + ny**2 / my + nz**2 / mz)
    box_sum = 2 * np.sum(np.exp(-energies / kT)) / box**3
    dos_mass = (mx * my * mz)**(1 / 3)
    assert abs(box_sum / effective_density(dos_mass, temp) - 1) < 1e-8

# --- intrinsic density and Fermi level from numerical neutrality -----------
for Eg, T, me, mh in [(gap, temp, 1, 1), (gap, temp, 0.4, 3.0),
                      (gap, hot_temp, 1, 1), (1.5, 400.0, 0.3, 0.8)]:
    n_num, mu_num = intrinsic_numeric(Eg, T, me, mh)
    assert abs(n_num / intrinsic_formula(Eg, T, me, mh) - 1) < 1e-6
    mu_formula = Eg / 2 + 0.75 * K_B * T * np.log(mh / me)
    assert abs(mu_num - mu_formula) < 1e-7

N_eff = effective_density(1.0, temp)
n_i = intrinsic_formula(gap, temp)
n_direct, mu_direct = intrinsic_numeric(gap, temp)
assert n_direct * KM3 < 1

# --- thresholds for one electron per cubic kilometre -----------------------
gap_threshold = 2 * kT * np.log(N_eff * KM3)
assert abs(intrinsic_numeric(gap_threshold, temp)[0] * KM3 - 1) < 1e-6
temp_threshold = brentq(
    lambda T: np.log(intrinsic_formula(gap, T) * KM3), 300, 600)
assert abs(intrinsic_numeric(gap, temp_threshold)[0] * KM3 - 1) < 1e-6
heavy_mass, many_valleys = 10.0, 10
n_heavy = intrinsic_formula(gap, temp, heavy_mass, heavy_mass, many_valleys)
N_heavy = effective_density(heavy_mass, temp, many_valleys)
gap_threshold_heavy = 2 * kT * np.log(N_heavy * KM3)
assert n_heavy * KM3 < 1
n_hot = intrinsic_formula(gap, hot_temp)
gap_hot = gap - gap_slope * (hot_temp - temp)
n_hot_shrunk = intrinsic_formula(gap_hot, hot_temp)
assert n_hot_shrunk * KM3 < 1


# --- isolated neutral crystal: only pairs can appear -----------------------
def pairs_by_enumeration(x, states=10**7, most=200):
    """Choose N of the electron states and N of the hole states."""
    N = np.arange(1, most + 1)
    log_ratio = 2 * np.log(x / states * (states - N + 1) / N)
    log_weight = np.concatenate([[0.0], np.cumsum(log_ratio)])
    weight = np.exp(log_weight - log_weight.max())
    return np.sum(np.arange(most + 1) * weight) / np.sum(weight)


def pairs_formula(x):
    return x * ive(1, 2 * x) / ive(0, 2 * x)


for x in (0.01, 1.0, 30.0):
    assert abs(pairs_by_enumeration(x) / pairs_formula(x) - 1) < 1e-4
assert abs(pairs_by_enumeration(0.01) / 0.01**2 - 1) < 1e-3
assert abs(pairs_by_enumeration(30.0) / 30.0 - 1) < 0.01
x_km3 = n_i * KM3
isolated_pairs = x_km3**2

# --- film with hard walls --------------------------------------------------
wavelength_nm = np.sqrt(4 * np.pi * H / kT) * 1e7
level = np.arange(1, 400)
wall_energy = H * (np.pi * level / (film_nm * 1e-7))**2
in_plane = 2 * kT / (4 * np.pi * H)
film_density = in_plane * np.sum(np.exp(-wall_energy / kT)) / (film_nm * 1e-7)
film_factor = 1 - wavelength_nm / (2 * film_nm)
assert abs(film_density / N_eff - film_factor) < 1e-8

# --- deep donors in a neutral bulk -----------------------------------------
donor_level = gap - donor_depth


def donor_imbalance(mu):
    ionized = donor_density / (1 + 2 * np.exp((mu - donor_level) / kT))
    return (np.log(band_density(1.0, gap - mu, temp))
            - np.log(band_density(1.0, mu, temp) + ionized))


mu_donor = brentq(donor_imbalance, gap / 2, gap - 0.3, xtol=1e-13)
n_donor = band_density(1.0, gap - mu_donor, temp)
p_donor = band_density(1.0, mu_donor, temp)
n_donor_formula = (np.sqrt(N_eff * donor_density / 2)
                   * np.exp(-donor_depth / (2 * kT)))
assert abs(n_donor / n_donor_formula - 1) < 1e-3
assert abs(n_donor * p_donor / n_i**2 - 1) < 1e-6
cell_volume = area_um2 * 1e-8 * film_nm * 1e-7

# --- metal contact and tunnelling ------------------------------------------
n_contact = N_eff * np.exp(-barrier / kT)
assert abs(band_density(1.0, barrier, temp) / n_contact - 1) < 1e-6
field_V_nm = field_MV_cm * 0.1
H_nm = H * 1e14
exit_nm = barrier / field_V_nm
tunnel_exponent = 4 / 3 * barrier**1.5 / (field_V_nm * np.sqrt(H_nm))
wkb = 2 * quad(lambda s: np.sqrt(max(barrier - field_V_nm * s, 0) / H_nm),
               0, exit_nm)[0]
assert abs(wkb / tunnel_exponent - 1) < 1e-6
assert exit_nm < film_nm
film_voltage = field_V_nm * film_nm
assert film_voltage < gap

# --- printed numbers -------------------------------------------------------
print(f"gap: {gap:.1f} eV; temperature: {temp:.0f} K; masses: 1 m_e")
print(f"kT: {kT:.6f} eV")
print(f"Eg/(2kT): {gap / (2 * kT):.3f}")
print(f"log10 of exp(-Eg/2kT): {-gap / (2 * kT) / np.log(10):.3f}")
print(f"exp(-Eg/2kT): {np.exp(-gap / (2 * kT)):.3e}")
print(f"effective density of states N: {N_eff:.4e} cm^-3")
print(f"n_i, formula: {n_i:.3e} cm^-3")
print(f"n_i, Fermi-Dirac and neutrality: {n_direct:.3e} cm^-3")
print(f"Fermi level above valence edge: {mu_direct:.4f} eV")
print(f"n_i per cubic kilometre: {x_km3:.3e} km^-3")
print(f"volume per electron: {1 / x_km3:.3e} km^3")
print(f"edge of that cube: {(1 / x_km3)**(1 / 3):.3e} km")
print(f"mean pairs in isolated 1 km^3 crystal: {isolated_pairs:.2e}")
print(f"gap giving 1 per km^3 at 300 K: {gap_threshold:.3f} eV")
print(f"margin of the 5.8 eV gap: {gap - gap_threshold:.3f} eV")
print(f"temperature giving 1 per km^3: {temp_threshold:.1f} K")
print(f"factor in n_i for gap lower by 0.3 eV: {np.exp(0.15 / kT):.1f}")
print(f"heavy case: masses {heavy_mass:.0f} m_e, {many_valleys} valleys")
print(f"heavy case, factor in n_i: {n_heavy / n_i:.1f}")
print(f"heavy case, n_i: {n_heavy * KM3:.3e} km^-3")
print(f"heavy case, threshold gap: {gap_threshold_heavy:.3f} eV")
print(f"hot case temperature: {hot_temp:.0f} K")
print(f"hot case, gap fixed, n_i: {n_hot * KM3:.3e} km^-3")
print(f"gap shrinkage rate: {gap_slope * 1e3:.1f} meV/K")
print(f"hot case, shrunken gap: {gap_hot:.3f} eV")
print(f"hot case, shrunken gap, n_i: {n_hot_shrunk * KM3:.3e} km^-3")
print(f"film thickness: {film_nm:.0f} nm; cell area: {area_um2:.0f} um^2")
print(f"cell volume: {cell_volume:.1e} cm^3")
print(f"intrinsic electrons, n_i times cell volume: {n_i*cell_volume:.2e}")
print(f"thermal wavelength: {wavelength_nm:.3f} nm")
print(f"film factor on N from hard walls: {film_factor:.3f}")
print(f"donor density: {donor_density:.0e} cm^-3")
print(f"donor depth: {donor_depth:.1f} eV")
print(f"electrons from donors: {n_donor:.3e} cm^-3")
print(f"holes beside those electrons: {p_donor:.2e} cm^-3")
print(f"donor electrons / n_i: {n_donor / n_i:.2e}")
print(f"donor electrons, neutral bulk of cell volume: {n_donor * cell_volume:.2e}")
print(f"electrode barrier: {barrier:.1f} eV")
print(f"contact Boltzmann factor: {np.exp(-barrier / kT):.2e}")
print(f"thermal band-electron density at contact: {n_contact:.2e} cm^-3")
print(f"contact density / n_i: {n_contact / n_i:.2e}")
print(f"field: {field_MV_cm:.1f} MV/cm; film voltage: {film_voltage:.1f} V")
print(f"tunnelling distance: {exit_nm:.2f} nm")
print(f"tunnelling exponent: {tunnel_exponent:.2f}")
print(f"tunnelling probability: {np.exp(-tunnel_exponent):.2e}")
print("no test failed")
```

Running it gives:

```
gap: 5.8 eV; temperature: 300 K; masses: 1 m_e
kT: 0.025852 eV
Eg/(2kT): 112.177
log10 of exp(-Eg/2kT): -48.718
exp(-Eg/2kT): 1.915e-49
effective density of states N: 2.5094e+19 cm^-3
n_i, formula: 4.805e-30 cm^-3
n_i, Fermi-Dirac and neutrality: 4.805e-30 cm^-3
Fermi level above valence edge: 2.9000 eV
n_i per cubic kilometre: 4.805e-15 km^-3
volume per electron: 2.081e+14 km^3
edge of that cube: 5.926e+04 km
mean pairs in isolated 1 km^3 crystal: 2.31e-29
gap giving 1 per km^3 at 300 K: 4.095 eV
margin of the 5.8 eV gap: 1.705 eV
temperature giving 1 per km^3: 422.1 K
factor in n_i for gap lower by 0.3 eV: 331.0
heavy case: masses 10 m_e, 10 valleys
heavy case, factor in n_i: 316.2
heavy case, n_i: 1.520e-12 km^-3
heavy case, threshold gap: 4.393 eV
hot case temperature: 398 K
hot case, gap fixed, n_i: 7.273e-03 km^-3
gap shrinkage rate: 0.5 meV/K
hot case, shrunken gap: 5.751 eV
hot case, shrunken gap, n_i: 1.486e-02 km^-3
film thickness: 10 nm; cell area: 1 um^2
cell volume: 1.0e-14 cm^3
intrinsic electrons, n_i times cell volume: 4.81e-44
thermal wavelength: 4.303 nm
film factor on N from hard walls: 0.785
donor density: 1e+19 cm^-3
donor depth: 1.5 eV
electrons from donors: 2.817e+06 cm^-3
holes beside those electrons: 8.20e-66 cm^-3
donor electrons / n_i: 5.86e+35
donor electrons, neutral bulk of cell volume: 2.82e-08
electrode barrier: 2.0 eV
contact Boltzmann factor: 2.52e-34
thermal band-electron density at contact: 6.32e-15 cm^-3
contact density / n_i: 1.32e+15
field: 3.0 MV/cm; film voltage: 3.0 V
tunnelling distance: 6.67 nm
tunnelling exponent: 64.40
tunnelling probability: 1.07e-28
no test failed
```
